# Pre-dosing against surface segregation

**Lecturer:** We count indium in monolayers, where one monolayer is one atom per group-III site of an atomic plane. Growth proceeds in steps, and each step delivers one monolayer of group-III atoms. In the alloy layer that is $x_0$ of indium and $1-x_0$ of gallium, with $0<x_0<1$.

These are the premises:

- All gallium is buried in the step that delivers it.
- Of all indium present at the surface during a step, old and new, a fraction $R$ floats on to the next step and $1-R$ is buried. $R$ is constant, with $0<R<1$.
- No indium leaves the surface unless we remove it on purpose.

Let $s_n$ be the floating indium after step $n$, and $a_n$ the indium buried in step $n$.

## Problem 1: The floating amount that sustains itself

*Write the balance for one step of alloy growth. Find the floating amount $s^*$ that is unchanged by a step, and the amount buried while it persists.*

**Lecturer:** The indium present during step $n$ is $s_{n-1}+x_0$. The premise on $R$ splits it:

$$s_n=R\,(s_{n-1}+x_0),\qquad a_n=(1-R)(s_{n-1}+x_0).$$

Setting $s_n=s_{n-1}=s^*$ gives $s^*(1-R)=Rx_0$, so

$$s^*=\frac{x_0R}{1-R}.$$

Then $s^*+x_0=x_0/(1-R)$, and the buried amount is $a_n=x_0$.

**Student:** Each step supplies $x_0$, and a fraction $R$ of it floats. Why isn't the floating amount just $x_0R$?

**Lecturer:** It is, after one step on a surface that began without indium. The next step adds a fresh $x_0R$ and keeps a fraction $R$ of the old amount. After $n$ steps you have

$$s_n=x_0\,(R+R^2+\dots+R^n)=\frac{x_0R\,(1-R^n)}{1-R},$$

which tends to $s^*$ as $n$ grows. The factor $1/(1-R)$ is the sum of all those survivors.

## Problem 2: The blurred first interface

*Start the alloy with an arbitrary floating amount $s_0$. Find $a_n$. Then set $s_0=0$ and say where the missing indium is.*

**Lecturer:** Subtract $s^*=R(s^*+x_0)$ from the balance for $s_n$:

$$s_n-s^*=R\,(s_{n-1}-s^*)\quad\Rightarrow\quad s_n=s^*+R^n(s_0-s^*).$$

Put $s_{n-1}$ into the expression for $a_n$, and use $(1-R)(s^*+x_0)=x_0$:

$$a_n=x_0+(1-R)R^{\,n-1}(s_0-s^*).$$

For $s_0=0$ the second term is $-(1-R)R^{\,n-1}\,x_0R/(1-R)=-x_0R^n$. Hence

$$a_n=x_0(1-R^n).$$

**Student:** So indium has been lost from the layer. Should I raise the indium flow to make up for it?

**Lecturer:** First find out where it went. Over $N$ steps the shortfall is

$$\sum_{n=1}^{N}x_0R^n=\frac{x_0R}{1-R}\,(1-R^N)=s^*(1-R^N).$$

That equals $s_N$ for $s_0=0$. Every missing atom is floating on the surface. A permanently higher flow $x_0'>x_0$ would drive the buried amount towards $x_0'$, past your target. What the surface lacks is a single stock of indium.

## Problem 3: The pre-dose

*Choose $s_0$ so that the first step already buries $x_0$. Show that the later steps then do so as well.*

**Lecturer:** Require $a_1=x_0$:

$$(1-R)(s_0+x_0)=x_0\quad\Rightarrow\quad s_0=\frac{x_0}{1-R}-x_0=\frac{x_0R}{1-R}=s^*.$$

The equation is linear in $s_0$ with the nonzero coefficient $1-R$, so this is its one solution. With $s_0=s^*$ the deviation $s_0-s^*$ vanishes, and the general formula gives $a_n=x_0$ in each alloy step.

**Student:** You fixed the buried *amount*. I care about the composition, which is indium divided by indium plus gallium. Could that need a different dose?

**Lecturer:** Test it. Each alloy step buries $1-x_0$ of gallium, so the indium fraction is

$$\frac{a_n}{a_n+1-x_0}.$$

Set this equal to $x_0$ and clear the denominator: $a_n(1-x_0)=x_0(1-x_0)$, so $a_n=x_0$. Both criteria ask for the same dose. The dosed step also buries $x_0+(1-x_0)=1$ monolayer of group-III atoms, which completes one plane.

**Student:** And the dose must be on the surface before any gallium arrives?

**Lecturer:** Yes, because $s_0$ is by definition the floating amount at the start of step 1. We dose with the gallium flow off, and we take as a further premise that none of the dose is buried before that step.

## Problem 4: The second interface

*After $N$ dosed steps the indium flow stops, and each further step delivers one monolayer of gallium. Find the indium tail if nothing is removed. Then find the removal that makes the interface abrupt.*

**Lecturer:** The dosed layer ends with $s_N=s^*$. Without new indium, each step multiplies the floating amount by $R$. Step $N+m$ therefore buries

$$a_{N+m}=(1-R)R^{\,m-1}s^*=x_0R^m,\qquad m\ge1.$$

The tail adds up to $\sum_{m\ge1}x_0R^m=s^*$. An abrupt end needs $a_{N+1}=0$. If an amount $s'$ remains after removal, then $a_{N+1}=(1-R)s'$, so $s'=0$. We must remove

$$s_N=s^*=\frac{x_0R}{1-R},$$

the same amount that we put down at the start.

**Student:** Then the pre-dose looks pointless. I put indium on and take the same amount off. Why not skip both?

**Lecturer:** Follow the account. The supply is $s^*+Nx_0$, the removal is $s^*$, and the layer keeps $Nx_0$, spread evenly over $N$ steps. The dose is a loan to the surface. If you skip both, the supply is $Nx_0$, but $s^*(1-R^N)$ of it is missing from the layer and ends up in the tail.

**Student:** What if I skip the dose but still remove $s^*$ at the end?

**Lecturer:** There isn't that much to remove. Without a dose the surface holds $s_N=s^*(1-R^N)$, which is less than $s^*$ for any finite $N$. More generally, $s_N-s^*=R^N(s_0-s^*)$, so the final floating amount equals $s^*$ precisely when the initial one did. The equality of dose and removal belongs to the correctly dosed layer.

## Problem 5: Indium before InGaP on GaAs

*A model layer of In$_{x_0}$Ga$_{1-x_0}$P with $x_0$ = 0.48 is grown on GaAs in 20 steps and capped with GaAs. The growth rate is 0.8 monolayers per second. Assume $R$ = 0.6 throughout, including the cap.*

*(a) Find the pre-dose and its duration, if indium arrives at the same rate as during alloy growth.*

*(b) After growth stops, a gas pulse removes floating indium at a rate proportional to the amount present, with an assumed time constant $\tau$ = 5 s. How long must it last for the first GaAs step to bury no more than 0.005 monolayers of indium?*

*(c) Someone estimates the segregation fraction as $R'$ = 0.5, doses accordingly, and removes that same metered amount at the end. What happens at each interface?*

**Lecturer:** For (a), the dose is

$$s^*=\frac{x_0R}{1-R},$$

which is 0.720 monolayers. With growth rate $g$ in monolayers per second, indium arrives at the rate $x_0g$, so the duration is

$$t_{\text{dose}}=\frac{s^*}{x_0g}=\frac{R}{(1-R)\,g},$$

or 1.88 s. The composition has cancelled out. Without the dose, the first step would bury 0.192 monolayers of indium instead of 0.48.

**Student:** Suppose I allow at most one monolayer of floating indium between steps. Does the dose fit?

**Lecturer:** The condition $s^*\le1$ reads $x_0R\le1-R$, or

$$R\le\frac{1}{1+x_0}.$$

For this composition the bound is 0.676. The assumed $R$ lies below it, so the dose fits.

For (b), the pulse obeys $ds/dt=-s/\tau$ with $s(0)=s^*$, so $s(t)=s^*e^{-t/\tau}$. The first GaAs step then buries

$$(1-R)\,s(t)=x_0R\,e^{-t/\tau}.$$

Call the permitted amount $a_{\text{tol}}$. The shortest sufficient pulse is

$$t_{\text{pulse}}=\tau\ln\frac{x_0R}{a_{\text{tol}}},$$

which is 20.3 s. Without a pulse, the first GaAs step would bury 0.288 monolayers.

**Student:** But you proved that the removal must be complete. This leaves something behind.

**Lecturer:** It does. The exponential is positive at every finite time, so this pulse approaches the abrupt interface without reaching it. The residue is $a_{\text{tol}}/(1-R)$, or 0.0125 monolayers. The GaAs steps bury all of it in a geometric tail.

For (c), the dose is $d=x_0R'/(1-R')$, or 0.480 monolayers. The first alloy step buries

$$a_1=(1-R)(d+x_0)=x_0\,\frac{1-R}{1-R'},$$

since $d+x_0=x_0/(1-R')$. That is 0.384 monolayers, short of the target 0.48. At the end of the layer the surface holds $s_N=s^*+R^N(d-s^*)$. Removing $d$ leaves

$$s_N-d=(s^*-d)(1-R^N),$$

or 0.240 monolayers, and the first GaAs step buries 0.0960 monolayers of it.

**Student:** So one wrong number spoils both interfaces. Can I protect either of them?

**Lecturer:** The second one. Its condition is $s'=0$, which contains no $R$. If you remove whatever is floating, instead of a metered amount, the estimate $R'$ drops out there. The first interface has no such escape, because its dose $x_0R/(1-R)$ depends on $R$.

**Student:** Then the rule I take away is: lend the surface $x_0R/(1-R)$ monolayers before the first step, and collect the same amount after the last.

**Lecturer:** Yes, with constant $R$, a steady supply $x_0$ per step, and no other loss of indium. Under those premises the loan makes the first interface abrupt, and its full recovery makes the second one abrupt.